Appendix: Criterion and capacity of remote interlayer scavenging

A metal cap M on a HfO2/SiO2/Si stack can take oxygen from the SiO2 interlayer although HfO2 separates the two. The derivation gives the sign condition for this transfer, the thinning rate when transport through HfO2 limits it, and the largest possible reduction of the equivalent oxide thickness (EOT).

Premises and conventions

(a) Si, SiO2, M and its oxide MxOy are pure solid phases of fixed composition. Their Gibbs energies per formula unit, g(Si), g(SiO2), g(M) and g(MxOy), are taken at the anneal temperature and pressure, which are constant. Interface and strain energies do not change during the transfer.
(b) Oxygen transfer from SiO2 to the cap is the sole net reaction. HfO2 keeps its thickness and its oxygen content, and no oxygen is exchanged with the ambient.
(c) The silicon released from SiO2 joins the substrate and acts as part of the lower electrode.
(d) The oxygen chemical potential μ_O, counted per O atom, is uniform in the interlayer and uniform in the cap. Its whole drop lies across the HfO2 film of thickness d, where transport is one-dimensional and steady.
(e) In HfO2 oxygen moves as O²⁻ ions. Ions and electrons obey linear flux laws without cross terms, are in local equilibrium with neutral oxygen, and carry no net current.

The interlayer thickness is w, its initial value w₀, and N_O is the number of O atoms per volume of SiO2. The metal dose Q_M is the number of M atoms per area. The elementary charge e is positive, and fluxes are particle numbers per area and time, positive from the interlayer toward the cap.

Thermodynamic criterion

Consider the reaction

Si + (2/y) MxOy → SiO2 + (2x/y) M, (1)

with the Gibbs energy change, per formula unit of SiO2,

ΔG = g(SiO2) + (2x/y) g(M) − g(Si) − (2/y) g(MxOy). (2)

Scavenging is the reverse of (1). Moving n oxygen atoms into the cap consumes n/2 units of SiO2 and nx/y atoms of M, and it creates n/2 atoms of Si and n/y units of MxOy. The total Gibbs energy therefore changes at the rate

dG_tot/dn = −g(SiO2)/2 + g(Si)/2 − (x/y) g(M) + (1/y) g(MxOy) = −ΔG/2. (3)

At constant temperature and pressure a spontaneous process lowers G_tot. Scavenging is thus thermodynamically allowed if

ΔG > 0, (4)

and forbidden if ΔG < 0.

The same quantity fixes the driving force. Coexistence of Si with SiO2, and of M with MxOy, sets the two chemical potentials

μ_S = [g(SiO2) − g(Si)]/2, μ_M = [g(MxOy) − x g(M)]/y. (5)

Subtracting them and comparing with (2) gives

Δμ_O = μ_S − μ_M = ΔG/2. (6)

The factor 1/2 appears because ΔG refers to two O atoms and Δμ_O to one.

Caps with several oxides

Let the cap have stable phases with r₀ = 0 < r₁ < r₂ < … oxygen atoms per metal atom and Gibbs energies g₀, g₁, g₂, … per metal atom. While phase i−1 turns into phase i, the cap holds

μ_i = (g_i − g_{i−1})/(r_i − r_{i−1}). (7)

Stable phases lie on the convex lower envelope of g against r, so μ_i increases with i. By the argument leading to (4), step i is allowed if μ_i < μ_S. Uptake ends at r*, the oxygen content reached by the last allowed step.

Applying (4) to a higher oxide formed directly from the metal tests the mean of the steps,

(g_k − g₀)/r_k = (1/r_k) Σ_{i=1..k} (r_i − r_{i−1}) μ_i, (8)

and not the last step. Take r = 0, 1, 2 with g = 0, −3, −4 and μ_S = −3/2 in one energy unit. The mean for the second oxide is −2, below μ_S, but its last step has μ₂ = −1, above μ_S. Uptake ends at r* = 1. The capacity must therefore be computed with r*. For a cap with a single oxide that satisfies (4), r* = y/x.

Oxygen flux through HfO2

Let z run from the interlayer side, z = 0, to the cap side, z = d. Local equilibrium of O + 2e⁻ ⇌ O²⁻ relates the electrochemical potentials η of ions and electrons:

η_ion = μ_O + 2η_el. (9)

With partial conductivities σ_ion and σ_el, the linear flux laws for charges −2e and −e are

J_ion = −(σ_ion/4e²) dη_ion/dz, J_el = −(σ_el/e²) dη_el/dz. (10)

Zero net current requires 2J_ion + J_el = 0, hence J_el = −2J_ion. The second law in (10) then gives

dη_el/dz = 2e² J_ion/σ_el. (11)

Inserting (9) and (11) into the first law in (10) yields

J_ion = −(σ_ion/4e²) dμ_O/dz − (σ_ion/σ_el) J_ion. (12)

Collecting J_ion on the left and writing J_O for this oxygen flux,

J_O = −(σ_amb/4e²) dμ_O/dz, σ_amb = σ_ion σ_el/(σ_ion + σ_el). (13)

In the steady state J_O does not depend on z. Integrating (13) from z = 0, where μ_O = μ_S, to z = d, where μ_O = μ_M, gives

J_O d = (1/4e²) ∫ σ_amb dμ_O, taken from μ_M to μ_S. (14)

If σ_amb varies with μ_O, let σ̄ be its mean over this interval of μ_O; if it is constant, σ̄ = σ_amb. Then

J_O = (σ̄/4e²) Δμ_O/d. (15)

For a cap with several oxides, Δμ_O = μ_S − μ_i during step i.

Thinning law

Removing a thickness −dw of SiO2 releases −N_O dw oxygen atoms per area. In the steady state this number equals J_O dt, so

dw/dt = −J_O/N_O. (16)

For a cap with a single oxide, (6), (15) and (16) combine to

dw/dt = −v, v = σ̄ ΔG/(8e² d N_O). (17)

Both ends of the HfO2 film stay at fixed μ_O while Si, SiO2, M and MxOy are all present. With d and σ̄ constant, v is constant and w falls linearly in time.

Capacity

By premise (b), all oxygen lost by the interlayer is stored in the cap. The cap holds at most r* Q_M oxygen atoms per area, and the interlayer can supply at most N_O w₀. The removed thickness Δw = w₀ − w therefore obeys

N_O Δw ≤ r* Q_M and Δw ≤ w₀. (18)

For a single-oxide cap with ΔG > 0, linear thinning continues until the metal or the interlayer is used up:

Δw(t) = min[ v t, w₀, (y/x) Q_M/N_O ]. (19)

Reduction of the equivalent oxide thickness

The EOT is the thickness of SiO2 that has the same capacitance per area as the stack. For layers in series it is the sum of t_j ε_S/ε_j, where t_j and ε_j are the thickness and permittivity of layer j and ε_S is the permittivity of SiO2. The interlayer is assigned the permittivity ε_S, and that of HfO2 is unchanged.

If the oxidised cap conducts and belongs to the gate electrode, the EOT falls by Δw. If it forms an insulating layer of permittivity ε_C with N_C oxygen atoms per volume, oxygen conservation gives this layer the thickness N_O Δw/N_C. The EOT reduction is then

ΔEOT = Δw [1 − ε_S N_O/(ε_C N_C)]. (20)

The subtracted term is positive, so ΔEOT < Δw. In both cases

ΔEOT ≤ Δw ≤ r* Q_M/N_O, (21)

which becomes (y/x) Q_M/N_O for the single-oxide cap. Equality throughout requires a conducting oxidised cap that has been filled to capacity.

Numerical illustration: Ti cap on HfO2/SiO2/Si

The stack has w₀ = 1.0 nm of SiO2 and d = 2.0 nm of HfO2. The Ti dose is Q_M = 3 × 10¹⁵ cm⁻² and the anneal lasts 10 s. The model cap is assumed to form the single oxide TiO, so y/x = 1, and to remain conducting. Further assumed parameters are ΔG = 1.2 eV per formula unit of SiO2, N_O = 4.4 × 10²² cm⁻³, and constant conductivities σ_ion = 10⁻¹⁰ A/(V cm) and σ_el = 10⁻⁹ A/(V cm) in HfO2.

Since ΔG > 0, criterion (4) allows scavenging. Equation (6) gives Δμ_O = 0.600 eV, and (13) gives σ_amb = 9.09 × 10⁻¹¹ A/(V cm). From (15) and (16) follow

J_O = 4.26 × 10¹⁴ cm⁻² s⁻¹ and v = 0.0967 nm/s.

The capacity of the cap is

(y/x) Q_M/N_O = 0.682 nm,

which is less than w₀. It is reached after Q_M/J_O = 7.05 s, before the anneal ends. The metal dose, and not the anneal time, therefore limits the result: the model interlayer stops at 0.318 nm, and the EOT has fallen by 0.682 nm.